# Trigonal warping in an (8,7) nanotube channel

## Problem

A model carbon-nanotube channel has chiral indices $(n,m)=(8,7)$. Assume a bond length $a_{cc}$ = 0.14 nm and a hopping energy $\gamma_0$ = 3 eV. Use nearest-neighbour tight binding with zero overlap, zone folding without curvature, and no electron-hole interaction.

Find the transition energies $E_{11}$ and $E_{22}$ between mirror subbands, through second relative order in $a_{cc}/d$. Separate out the first-order trigonal-warping shift.

## Solution

**1. Geometry.** The lattice vectors $\mathbf a_1,\mathbf a_2$ have length $\sqrt3\,a_{cc}$ and enclose 60°. The circumference vector is $\mathbf C=n\mathbf a_1+m\mathbf a_2$, at angle $\theta$ from $\mathbf a_1$:

$$d=\frac{\sqrt3\,a_{cc}}{\pi}\sqrt{n^2+nm+m^2},\qquad \tan\theta=\frac{\sqrt3\,m}{2n+m}.$$

Hence $d$ = 1.00 nm, $\theta$ = 27.8° and $\cos3\theta$ = 0.115.

**2. Allowed lines.** The bands are $\pm\gamma_0|f|$, with

$$|f|^2=3+2\cos\mathbf k\cdot\mathbf a_1+2\cos\mathbf k\cdot\mathbf a_2+2\cos\mathbf k\cdot(\mathbf a_1-\mathbf a_2).$$

Choose the zero $\mathbf K$ with $\mathbf K\cdot\mathbf a_1=-\mathbf K\cdot\mathbf a_2=2\pi/3$, and set $\mathbf k=\mathbf K+\mathbf q$. Periodicity, $\mathbf k\cdot\mathbf C=2\pi j$ with integer $j$, fixes the component of $\mathbf q$ along $\mathbf C$. In units of $1/a_{cc}$ it is

$$x=\frac{2\nu a_{cc}}{3d},\qquad \nu=3j-(n-m).$$

Here $n-m=1$, so $\nu=-1$ gives $E_{11}$ and $\nu=+2$ gives $E_{22}$. The opposite valley has the same energies because $|f(-\mathbf k)|=|f(\mathbf k)|$.

**3. Expansion.** With $Q=a_{cc}|\mathbf q|$ and $\varphi$ the angle of $\mathbf q$ from $\mathbf a_1$,

$$|f|^2=\tfrac94Q^2\left[1+\tfrac12Q\cos3\varphi-\tfrac3{16}Q^2\right]+O(Q^5).$$

Let $y$ be the component of $a_{cc}\mathbf q$ along the tube axis, positive at 90° from $\mathbf C$ in the sense from $\mathbf a_1$ to $\mathbf a_2$. The leading terms in $y$ are $\tfrac94(y^2-\tfrac32x^2y\sin3\theta)$, so the minimum lies at $y=\tfrac34x^2\sin3\theta$. Therefore

$$|f|^2_{\min}=\tfrac94x^2\left[1+\tfrac12x\cos3\theta-\tfrac3{16}x^2(1+3\sin^23\theta)\right]+O(x^5).$$

Taking the root and using $E=2\gamma_0|f|_{\min}$ with $p=|\nu|$ gives

$$E=\frac{2p\gamma_0a_{cc}}{d}\left[1+\frac{\nu a_{cc}}{6d}\cos3\theta-\frac{p^2a_{cc}^2}{18d^2}\left(3-2\cos^23\theta\right)\right].$$

The middle term gives the first-order trigonal-warping shift. Its sign follows $\nu$.

**4. Numbers.**

| Quantity | $E_{11}$ | $E_{22}$ |
|---|---|---|
| Linear term (eV) | 0.8371 | 1.674 |
| First-order warping shift (meV) | −2.24 | 8.97 |
| Second-order shift (meV) | −2.69 | −21.5 |
| **Sum (eV)** | **0.8322** | **1.662** |
| Direct minimisation of $2\gamma_0\lvert f\rvert$ (eV) | 0.8322 | 1.661 |

The first-order warping shift lowers $E_{11}$ and raises $E_{22}$. Because $\cos3\theta$ is small here, the second-order shift is the larger one in both columns, and the net shift of $E_{22}$ is downward.

**5. Other tubes.** If $n-m$ leaves remainder 2 on division by 3, then $\nu=+1,-2$ and both first-order warping shifts reverse sign. If $n-m$ is divisible by 3, the first transition $M_{11}$ has $\nu=\pm3$. The second-order terms cancel in the difference, leaving the splitting

$$\Delta M_{11}=6\gamma_0\left(\frac{a_{cc}}{d}\right)^2\cos3\theta,$$

which vanishes for armchair tubes, where $\theta=30°$.